**Nested level sets for multilayer etching: ordering, thin layers and an oxide-step example**

The program tests the ordering update for functions `phi[0] >= ... >= phi[-1]`, each negative inside the union of all layers up to its index, with `phi[-1]` describing the gas surface. It asserts that the material labels of a noisy, undercut, refilled and re-etched cavity agree with a cell-by-cell history, and that postponing the maximum or dropping the guard produces errors. It also asserts that separately interpolated bodies leave a gap at a triple junction, while the nested functions stay ordered. Vertical etching through a 3 nm oxide on a 5 nm grid is compared with a root search on the accumulated removal time, and the heights agree to rounding error. Isotropic etching of a fast layer over a slow one is compared with least travel time, and its error falls from 0.057 to 0.017 when the spacing is reduced fourfold. In the worked example, clearing a silicon film from a 60 nm step leaves 1.5 nm of gate oxide at selectivity 40, whereas selectivity 12.5 leads to a 22.5 nm gouge in the substrate. The last lines of output give rough sizes for the neglected effects. The shadowing figures there are pessimistic, because they use the radical flux on a level surface beside an absorbing wall, whereas the residue slopes away from the wall and collects more radicals.

## Numerical verification

```python
"""Nested level sets for multilayer etching.
Result under test: if phi[0] >= phi[1] >= ... >= phi[-1] (negative inside the
union of all layers up to that index; phi[-1] is the gas surface), accepting an
etch by a pointwise maximum and a deposition by a pointwise minimum, then
raising every buried function to at least the surface function, keeps a
gap-free and overlap-free set of materials. Dividing each time step among the
layers consumed in it gives correct vertical etching through sub-cell layers
where the surface faces upwards, without overhangs.
Symbols: x lateral position, z height, h surface height, rates = removal rates
from the deepest layer to the top one. Example units: nm and min.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.ndimage import map_coordinates
from scipy.optimize import brentq


def upwind_slope(surface, dx, isotropic):
    """Gradient size built from neighbours on the gas side (larger values)."""
    above = np.vstack([surface[1:], 2 * surface[-1:] - surface[-2:-1]])
    below = np.vstack([2 * surface[:1] - surface[1:2], surface[:-1]])
    slope_z = np.maximum(np.maximum(above, below) - surface, 0) / dx
    if not isotropic:
        return slope_z
    left = np.hstack([surface[:, :1], surface[:, :-1]])
    right = np.hstack([surface[:, 1:], surface[:, -1:]])
    slope_x = np.maximum(np.maximum(left, right) - surface, 0) / dx
    return np.hypot(slope_z, slope_x)


def etch(initial, rates, duration, dx, isotropic=False, divide=True, cfl=0.6):
    """Advance the nested functions; divide=False uses one rate per step."""
    phi = [f.copy() for f in initial]
    steps = int(np.ceil(duration * max(rates) / (cfl * dx)))
    dt = duration / steps
    for _ in range(steps):
        surface = phi[-1]
        slope = np.maximum(upwind_slope(surface, dx, isotropic), 1e-12)
        new = surface.copy()
        if divide:
            time_left = np.full_like(surface, dt)
            for k in range(len(phi) - 1, -1, -1):
                if k > 0:
                    gap = np.maximum(phi[k - 1] - new, 0)
                    used = np.minimum(time_left, gap / (rates[k] * slope))
                else:
                    used = time_left
                new = new + rates[k] * slope * used
                time_left = time_left - used
        else:
            rate = np.full_like(surface, rates[0])
            for k in range(1, len(phi)):
                rate = np.where(phi[k - 1] - surface > 1e-9, rates[k], rate)
            new = new + rate * slope * dt
        new = np.maximum(surface, new)
        phi = [np.maximum(f, new) for f in phi[:-1]] + [new]
    return phi, steps


def zero_height(function, z, dx):
    """Height of the zero crossing in every column by linear interpolation."""
    upper = np.argmax(function > 0, axis=0)
    columns = np.arange(function.shape[1])
    low, high = function[upper - 1, columns], function[upper, columns]
    return z[upper - 1] - dx * low / (high - low)


# ---- Ordering with an undercut mask, noise, redeposition and renewed etching
xc, zc = np.arange(-39.5, 40), np.arange(-44.5, 30)
X, Z = np.meshgrid(xc, zc)


def cavity_history(schedule, guarded=True):
    """Return labels from nested functions, from cell history, and delayed."""
    rng = np.random.default_rng(7)
    start = np.maximum(Z - 20, np.minimum(10 - abs(X), Z))
    first = [Z + 15, Z.copy(), start.copy(), start.copy()]
    phi = [f.copy() for f in first]
    # 0 gas, 1 new deposit, 2 mask, 3 film, 4 base
    state = np.where(Z < -15, 4, np.where(Z < 0, 3, 0))
    state[(Z > 0) & (Z < 20) & (abs(X) > 10)] = 2
    for action, radius in schedule:
        slot = np.minimum(10 - abs(X), Z + 5)
        bowl = np.minimum(radius - np.hypot(X, Z), -Z)
        candidate = np.maximum(np.maximum(Z - 20, slot), bowl)
        candidate = candidate + rng.uniform(-1, 1, X.shape)
        if action == "etch":
            state[candidate > 0] = 0
            accepted = np.maximum(phi[-1], candidate)
        else:
            state[(state == 0) & (candidate <= 0)] = 1
            accepted = np.minimum(phi[-1], candidate)
        surface = accepted if guarded else candidate
        phi = [np.maximum(f, surface) for f in phi[:-1]] + [surface]
        assert all(np.all(a >= b) for a, b in zip(phi, phi[1:]))
    labels = sum((f < 0).astype(int) for f in phi)
    late = [np.maximum(f, phi[-1]) for f in first[:-1]] + [phi[-1]]
    return labels, state, sum((f < 0).astype(int) for f in late)


cycle = [("etch", 12), ("etch", 20), ("deposit", 14), ("etch", 17)]
labels, state, late_labels = cavity_history(cycle)
label_errors = int(np.sum(labels != state))
late_errors = int(np.sum(late_labels != state))
assert label_errors == 0 and late_errors > 0
assert all(np.any(state == material) for material in range(5))
pure_etch = [("etch", 12), ("etch", 20)]
phantom_guarded = int(np.sum(cavity_history(pure_etch)[0] == 1))
phantom_unguarded = int(np.sum(cavity_history(pure_etch, False)[0] == 1))
assert phantom_guarded == 0 and phantom_unguarded > 0

# ---- Interpolation at a triple junction: separate bodies against nesting
nodes = np.arange(9.0)
xn, zn = np.meshgrid(nodes, nodes)
interface = zn - 4.4
gas_surface = 0.7 * (xn - 4.3) + 0.6 * (zn - 4.4)
fine = np.linspace(0, 8, 801)
xf, zf = np.meshgrid(fine, fine)


def interpolate(values):
    return map_coordinates(values, [zf, xf], order=1, mode="nearest")


solid_i = interpolate(gas_surface)
lower_i = interpolate(np.maximum(gas_surface, interface))
upper_i = interpolate(np.maximum(gas_surface, -interface))
gap_area = np.mean((solid_i < -1e-9) & (lower_i > 1e-9) & (upper_i > 1e-9)) * 64
assert gap_area > 0.01
assert not np.any((lower_i < -1e-9) & (upper_i < -1e-9))
assert np.all(lower_i >= solid_i - 1e-12)

# ---- Isotropic etching, fast layer over slow, against least travel time
period, amplitude, boundary, slow, iso_time = 100.0, 10.0, -25.0, 0.25, 45.0
source_x = np.linspace(-100, 200, 3001)
source_z = amplitude * np.cos(2 * np.pi * source_x / period)
entry_x = np.linspace(-50, 150, 2001)
arrival = np.array([np.min(np.hypot(source_x - p, source_z - boundary))
                    for p in entry_x])
assert arrival.max() < iso_time
iso_errors = []
for spacing in (2.0, 0.5):
    xi = np.arange(spacing / 2, period, spacing)
    zi = np.arange(-45 + spacing / 2, 20, spacing)
    xg, zg = np.meshgrid(xi, zi)
    begin = [zg - boundary, zg - amplitude * np.cos(2 * np.pi * xg / period)]
    end, _ = etch(begin, [slow, 1.0], iso_time, spacing, True, cfl=0.5)
    radius = slow * (iso_time - arrival)
    inside = radius[None, :]**2 - (xi[:, None] - entry_x[None, :])**2
    depth = np.where(inside >= 0, np.sqrt(np.maximum(inside, 0)), -np.inf)
    expected = boundary - depth.max(axis=1)
    iso_errors.append(np.max(abs(zero_height(end[-1], zi, spacing) - expected)))
assert iso_errors[1] < 0.3, iso_errors
assert iso_errors[1] < 0.6 * iso_errors[0], iso_errors

# ---- Worked example: silicon film over an oxide step and thin gate oxide
dx, film, step, gate = 5.0, 100.0, 60.0, 3.0
rate_si, rate_ox, rate_ox_poor = 200.0, 5.0, 16.0
x = np.arange(-197.5, 200, dx)
z = np.arange(-62.5, 205, dx)
xg, zg = np.meshgrid(x, z)
oxide_top = np.where(x >= 0, gate + step, gate)
centres = np.arange(-320, 320.25, 0.5)
centre_top = np.where(centres >= 0, gate + step, gate)
reach = film**2 - (x[:, None] - centres[None, :])**2
balls = np.where(reach >= 0, centre_top + np.sqrt(np.maximum(reach, 0)), -np.inf)
film_top = balls.max(axis=1)
corner = gate + step + np.sqrt(np.maximum(film**2 - x**2, 0))
closed_top = np.where(x >= 0, gate + step + film,
                      np.where(x > -film, np.maximum(gate + film, corner),
                               gate + film))
assert np.max(abs(film_top - closed_top)) < 1e-9
initial = [zg.copy(), zg - oxide_top, zg - film_top]
flat_time = film / rate_si
clear_time = (film + step) / rate_si
good_rates = [rate_si, rate_ox, rate_si]
poor_rates = [rate_si, rate_ox_poor, rate_si]


def reference_height(column, rates, duration):
    """Root of accumulated removal time minus the etch duration."""
    tops = [0.0, oxide_top[column], film_top[column]]
    floors = [-1e6, 0.0, oxide_top[column]]

    def balance(height):
        return sum(max(0.0, top - max(floor, height)) / rate
                   for top, floor, rate in zip(tops, floors, rates)) - duration
    return brentq(balance, -500, film_top[column], xtol=1e-11)


results, worst_height_error = {}, 0.0
for name, rates, duration in (("flat", good_rates, flat_time),
                              ("good", good_rates, clear_time),
                              ("poor", poor_rates, clear_time)):
    phi, steps = etch(initial, rates, duration, dx)
    heights = zero_height(phi[-1], z, dx)
    target = np.array([reference_height(i, rates, duration)
                       for i in range(len(x))])
    worst_height_error = max(worst_height_error, np.max(abs(heights - target)))
    for before, after in zip(initial[:-1], phi[:-1]):
        assert np.array_equal(after, np.maximum(before, phi[-1]))
    results[name] = heights
assert worst_height_error < 1e-6, worst_height_error
single, _ = etch(initial, good_rates, clear_time, dx, divide=False)
single_height = zero_height(single[-1], z, dx)

flat_column = int(np.argmin(abs(x + 157.5)))
foot_column = int(np.argmin(abs(x + 2.5)))
residue = results["flat"] - oxide_top
residue_width = np.sum((x < 0) & (residue > 1e-6)) * dx
formula_width = np.sqrt(film**2 - (film - step)**2)
assert abs(residue_width - formula_width) <= dx
oxide_left = results["good"][flat_column]
oxide_loss = gate - oxide_left
single_loss = gate - single_height[flat_column]
assert abs(single_loss - oxide_loss) > 0.3
gouge = -results["poor"][flat_column]
assert oxide_left > 0 and gouge > 0
assert np.max(results["good"] - oxide_top) < 1e-6
overetch = clear_time - flat_time
break_time = gate / rate_ox_poor
needed_selectivity = step / gate
limit_phi, _ = etch(initial, [rate_si, rate_si / needed_selectivity, rate_si],
                    clear_time, dx)
assert abs(zero_height(limit_phi[-1], z, dx)[flat_column]) < 1e-6

# ---- Sizes of effects left out (rough, round inputs)
foot_distance = abs(x[foot_column])


def open_sky(depth):
    """Diffuse flux share on a level spot by an absorbing wall of this height."""
    return 0.5 * (1 + foot_distance / np.hypot(foot_distance, depth))


# Check the flux share by integrating a cosine-weighted planar angle.
sky_edge = np.arctan2(foot_distance, step)
sky_integral = quad(np.cos, -np.pi / 2, sky_edge)[0] / 2
assert abs(sky_integral - open_sky(step)) < 1e-9
shadow_time = quad(lambda d: (1 / open_sky(d) - 1) / rate_si, 0, step)[0]
shadow_loss = shadow_time * rate_ox
ion_temperature, ion_energy = 0.05, 100.0
ion_angle = np.arctan(np.sqrt(ion_temperature / ion_energy))
ion_shift = (film + step) * np.tan(ion_angle)
lateral_share, nonuniformity = 0.03, 0.05
lateral_loss = lateral_share * rate_si * clear_time
slow_site_time = clear_time / (1 - nonuniformity) - clear_time
pressure_mtorr, gas_temperature, diameter_nm = 10.0, 330.0, 0.5
pressure = pressure_mtorr * 1e-3 * constants.torr
free_path = constants.k * gas_temperature / (
    np.sqrt(2) * np.pi * (diameter_nm * 1e-9)**2 * pressure)
oxide_density, oxide_molar_mass, altered_depth = 2.2, 60.08, 2.0
unit_spacing = (oxide_molar_mass / (oxide_density * constants.N_A))**(1 / 3) * 1e7

print(f"Cavity: label errors, nested functions = {label_errors} cells")
print(f"Cavity: label errors, postponed maximum = {late_errors} cells")
print(f"Phantom deposit with guard = {phantom_guarded} cells")
print(f"Phantom deposit without guard = {phantom_unguarded} cells")
print(f"Gap of separate bodies at junction = {gap_area:.4f} cell areas")
print(f"Isotropic test: error at spacing 2.0 = {iso_errors[0]:.4f} length units")
print(f"Isotropic test: error at spacing 0.5 = {iso_errors[1]:.4f} length units")
print(f"Grid spacing = {dx:.1f} nm")
print(f"Film thickness = {film:.1f} nm; step height = {step:.1f} nm")
print(f"Gate oxide thickness = {gate:.1f} nm")
print(f"Silicon rate = {rate_si:.1f} nm/min")
print(f"Oxide rate, selective recipe = {rate_ox:.1f} nm/min")
print(f"Oxide rate, poor recipe = {rate_ox_poor:.1f} nm/min")
print(f"Selectivities = {rate_si/rate_ox:.1f} and {rate_si/rate_ox_poor:.1f}")
print(f"Flat film clears at = {flat_time:.3f} min")
print(f"Residue height at x = {x[foot_column]:.1f} nm: {residue[foot_column]:.2f} nm")
print(f"Residue width on grid = {residue_width:.1f} nm")
print(f"Residue width from geometry = {formula_width:.2f} nm")
print(f"Full clearing time = {clear_time:.3f} min = {clear_time*60:.1f} s")
print(f"Overetch time = {overetch:.3f} min; steps to full clearing = {steps}")
print(f"Silicon removal per time step = {rate_si*clear_time/steps:.3f} nm")
print(f"Gate oxide lost = {oxide_loss:.3f} nm; left = {oxide_left:.3f} nm")
print(f"Oxide lost with one rate per step = {single_loss:.3f} nm")
print(f"Selectivity at which gate oxide just survives = {needed_selectivity:.1f}")
print(f"Poor recipe: oxide lasts = {break_time:.4f} min of overetch")
print(f"Poor recipe: silicon gouge depth = {gouge:.2f} nm")
print(f"Largest height error in vertical test = {worst_height_error:.1e} nm")
print(f"Radical flux share at step foot = {open_sky(step):.3f}")
print(f"Shadowing: extra time, level surface by absorbing wall = {shadow_time:.3f} min")
print(f"Shadowing: extra gate oxide loss, same pessimistic estimate = {shadow_loss:.3f} nm")
print(f"Ion transverse temperature = {ion_temperature:.2f} eV")
print(f"Ion energy = {ion_energy:.1f} eV")
print(f"Ion angular spread = {np.degrees(ion_angle):.2f} degrees")
print(f"Ion sideways shift over film and step = {ion_shift:.2f} nm")
print(f"Assumed lateral rate share = {100*lateral_share:.1f} percent")
print(f"Lateral removal by full clearing = {lateral_loss:.2f} nm")
print(f"Assumed local rate deficit = {100*nonuniformity:.1f} percent")
print(f"Extra oxide loss from rate deficit = {slow_site_time*rate_ox:.3f} nm")
print(f"Gas pressure = {pressure_mtorr:.1f} mTorr")
print(f"Gas temperature = {gas_temperature:.1f} K")
print(f"Assumed molecular collision diameter = {diameter_nm:.2f} nm")
print(f"Gas mean free path = {free_path*1e3:.2f} mm")
print(f"Mean free path / step height = {free_path*1e9/step:.2e}")
print(f"Assumed ion-altered depth = {altered_depth:.1f} nm")
print(f"Altered depth / remaining oxide = {altered_depth/oxide_left:.2f}")
print(f"Assumed oxide density = {oxide_density:.2f} g/cm3")
print(f"Spacing of SiO2 units = {unit_spacing:.3f} nm")
print(f"Remaining oxide in unit spacings = {oxide_left/unit_spacing:.2f}")
print("all tests passed")
```

Printed output:

```
Cavity: label errors, nested functions = 0 cells
Cavity: label errors, postponed maximum = 188 cells
Phantom deposit with guard = 0 cells
Phantom deposit without guard = 37 cells
Gap of separate bodies at junction = 0.3917 cell areas
Isotropic test: error at spacing 2.0 = 0.0574 length units
Isotropic test: error at spacing 0.5 = 0.0170 length units
Grid spacing = 5.0 nm
Film thickness = 100.0 nm; step height = 60.0 nm
Gate oxide thickness = 3.0 nm
Silicon rate = 200.0 nm/min
Oxide rate, selective recipe = 5.0 nm/min
Oxide rate, poor recipe = 16.0 nm/min
Selectivities = 40.0 and 12.5
Flat film clears at = 0.500 min
Residue height at x = -2.5 nm: 59.97 nm
Residue width on grid = 90.0 nm
Residue width from geometry = 91.65 nm
Full clearing time = 0.800 min = 48.0 s
Overetch time = 0.300 min; steps to full clearing = 54
Silicon removal per time step = 2.963 nm
Gate oxide lost = 1.500 nm; left = 1.500 nm
Oxide lost with one rate per step = 2.222 nm
Selectivity at which gate oxide just survives = 20.0
Poor recipe: oxide lasts = 0.1875 min of overetch
Poor recipe: silicon gouge depth = 22.50 nm
Largest height error in vertical test = 1.8e-13 nm
Radical flux share at step foot = 0.521
Shadowing: extra time, level surface by absorbing wall = 0.227 min
Shadowing: extra gate oxide loss, same pessimistic estimate = 1.136 nm
Ion transverse temperature = 0.05 eV
Ion energy = 100.0 eV
Ion angular spread = 1.28 degrees
Ion sideways shift over film and step = 3.58 nm
Assumed lateral rate share = 3.0 percent
Lateral removal by full clearing = 4.80 nm
Assumed local rate deficit = 5.0 percent
Extra oxide loss from rate deficit = 0.211 nm
Gas pressure = 10.0 mTorr
Gas temperature = 330.0 K
Assumed molecular collision diameter = 0.50 nm
Gas mean free path = 3.08 mm
Mean free path / step height = 5.13e+04
Assumed ion-altered depth = 2.0 nm
Altered depth / remaining oxide = 1.33
Assumed oxide density = 2.20 g/cm3
Spacing of SiO2 units = 0.357 nm
Remaining oxide in unit spacings = 4.21
all tests passed
```
